# The Double-Hybrid Gradient and the Exchange-Correlation Kernel in Its Z-Vector Equation

Before a structure is optimized with a double hybrid, one has to decide which response operator the gradient code will use. An MP2 gradient code already solves a Z-vector equation with Coulomb and exchange terms. Can it be reused once Kohn-Sham orbitals are supplied, or must an exchange-correlation kernel be added, and of which functional? An optimizer stops where the gradient it receives vanishes. If that gradient has an error \(\delta g\), the stopping point is displaced, to leading order, by \(-H^{-1}\delta g\), where \(H\) is the nuclear Hessian in internal coordinates, with overall translations and rotations removed.

The molecule is closed-shell, the orbitals are real, and all electrons are correlated. Occupied orbitals are \(i,j,k\), virtual ones \(a,b,c\), any orbital \(p,q\), and basis functions \(\mu,\nu,\lambda,\sigma\). Atomic units are used. The energy is \(E=E_{\rm KS}[D]+E_2\), where \(D\) is the density matrix of a self-consistent hybrid calculation and

\[
E_2=\sum_{ijab}\tilde T_{ijab}(ia|jb),\qquad
T_{ijab}=\frac{(ia|jb)}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b},
\]
\[
\tilde T_{ijab}=(c_{os}+c_{ss})T_{ijab}-c_{ss}T_{ijba}.
\]

The orbitals and energies \(\varepsilon\) belong to

\[
F=h+J[D]-\tfrac{a_x}{2}K[D]+v_{xc}[D],
\]

with \(J[D]_{\mu\nu}=\sum(\mu\nu|\lambda\sigma)D_{\lambda\sigma}\) and \(K[D]_{\mu\nu}=\sum(\mu\lambda|\nu\sigma)D_{\lambda\sigma}\). \(E_2\) is added after self-consistency and does not influence the orbitals.

## 1. Two orbitals and a fixed operator

Take two electrons in orbital 1, with orbital 2 empty. Let \(F\) be independent of the density for now. With \(K=(12|12)\), \(\Delta=\varepsilon_2-\varepsilon_1\) and \(t=-K/(2\Delta)\), exchanging the virtual labels changes nothing, so \(\tilde T=c_{os}t\). The same-spin part drops out, as it must for two electrons of opposite spin:

\[
E_2=-\frac{c_{os}K^2}{2\Delta}.
\]

Add \(\lambda v\) to \(F\) and differentiate at \(\lambda=0\). The orbitals rotate as \(\delta\phi_1=X\phi_2\), \(\delta\phi_2=-X\phi_1\). The off-diagonal element must stay zero:

\[
0=\delta F_{21}=v_{21}+X\varepsilon_2-X\varepsilon_1
\quad\Rightarrow\quad X=-v_{21}/\Delta .
\]

The orbital energies change by \(v_{11}\) and \(v_{22}\). Both electrons' factors in \(K\) vary, so \(\delta K=2X[(22|12)-(11|12)]\). Hence

\[
\delta E_2=-\frac{c_{os}K}{\Delta}\delta K+\frac{c_{os}K^2}{2\Delta^2}(v_{22}-v_{11})
=YX+2c_{os}t^2(v_{22}-v_{11}),
\]

where \(Y=4c_{os}t[(22|12)-(11|12)]\), because \(-K/\Delta=2t\). This equals \({\rm Tr}\,Pv\) with

\[
P_{22}=-P_{11}=2c_{os}t^2,\qquad P_{21}=P_{12}=-\frac{Y}{2\Delta}.
\]

The diagonal elements describe promotion out of orbital 1. The off-diagonal element describes the change of the orbitals themselves. In the limit of a purely diagonal \(v\) that widens the gap, the derivative is positive: correlation weakens.

## 2. The same model with a self-consistent operator

Now let \(F\) depend on \(D\). The rotation changes the density matrix by \(\delta D=2XS\), where \(S\) has elements \(S_{12}=S_{21}=1\) and zeros on the diagonal. The operator responds by \(G[\delta D]\), where

\[
G[Q]=J[Q]-\tfrac{a_x}{2}K[Q]+f_{xc}[Q]
\]

is the derivative of \(F\) with respect to \(D\) in the direction \(Q\). This is where the kernel enters: it says how \(v_{xc}\) follows a density change. The stationarity condition becomes

\[
0=v_{21}+\Delta X+2XG[S]_{21},\qquad
X=-\frac{v_{21}}{\Delta+2G[S]_{21}}.
\]

The orbital energies also feel the response, \(\delta\varepsilon_p=v_{pp}+2XG[S]_{pp}\). Let \(P^d\) be the diagonal part of \(P\). Then

\[
\delta E_2={\rm Tr}\,P^dv+X\left(Y+2\,{\rm Tr}\,P^dG[S]\right).
\]

\(G\) is a second derivative of the energy with respect to the density matrix, so it is symmetric: \({\rm Tr}\,P^dG[S]={\rm Tr}\,S\,G[P^d]=2G[P^d]_{21}\). Equating the term in \(v_{21}\) with \(2P_{21}v_{21}\) gives

\[
(\Delta+2G[S]_{21})P_{21}=-\tfrac12Y-2G[P^d]_{21}.
\]

The kernel stands on both sides. On the left it changes the resistance to the orbital rotation; on the right it carries the effect of the changed orbital energies. Setting \(G=0\) recovers the first model.

## 3. Many orbitals

Direct differentiation would now need the orbital response to every perturbation. A Lagrangian avoids this. Define

\[
P_{ij}=-2\sum_{kab}\tilde T_{ikab}T_{jkab},\qquad
P_{ab}=2\sum_{ijc}\tilde T_{ijac}T_{ijbc},
\]
\[
\mathcal J=2\sum\tilde T_{ijab}(ia|jb)+\sum_{ij}P_{ij}F_{ij}+\sum_{ab}P_{ab}F_{ab}.
\]

For canonical orbitals \(F\) is diagonal. Since \(\tilde TT\) is unchanged when both pairs are interchanged, \(\sum_iP_{ii}\varepsilon_i=-\sum\tilde TT(\varepsilon_i+\varepsilon_j)\), and likewise for the virtual part with the opposite sign. With \(d_{ijab}=\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b\),

\[
\mathcal J=2\sum\tilde T_{ijab}(ia|jb)-\sum\tilde T_{ijab}d_{ijab}T_{ijab}.
\]

The map \(T\to\tilde T\) is linear and symmetric, and \(d\) is unchanged by \(a\leftrightarrow b\). Therefore \(\delta\mathcal J=2\sum\delta\tilde T_{ijab}[(ia|jb)-d_{ijab}T_{ijab}]\), which vanishes for the defined \(T\). The value there is \(2E_2-E_2=E_2\). Amplitude derivatives are no longer needed.

The orbitals obey \(F_{ai}=0\) and \(C^{T}SC=1\), where \(S\) is from here on the overlap matrix. Attach multipliers \(2P_{ai}\) and \(W\), with \(P_{ia}=P_{ai}\):

\[
L=E_{\rm KS}+2\sum\tilde T_{ijab}(ia|jb)+{\rm Tr}\,PF-{\rm Tr}\,W(C^TSC-1).
\]

At the solution \(L=E\) for every geometry. If \(L\) is also stationary in \(C\), the total derivative of \(E\) is the derivative of \(L\) at fixed \(C\), \(T\), \(P\) and \(W\).

Vary \(\delta\phi_q=\sum_pX_{pq}\phi_p\) with arbitrary \(X\), and let \(A_{pq}\) be the coefficient of \(X_{pq}\) without the \(W\) term. There are four contributions.

* \(E_{\rm KS}\): from \(D=2\sum_i\phi_i\phi_i\), \(\delta E_{\rm KS}={\rm Tr}\,F\delta D=4\sum X_{pi}F_{pi}\). This gives \(4\varepsilon_i\delta_{pi}\) in occupied columns.
* Explicit orbitals in \({\rm Tr}\,PF\): two equal factors give \(2(FP)_{pq}=2\varepsilon_pP_{pq}\).
* Density inside \(F\): \({\rm Tr}\,PG[\delta D]={\rm Tr}\,\delta D\,G[P]\) gives \(4G[P]_{pi}\), in occupied columns.
* Integrals: the prefactor 2 and the equivalence of the two electrons give
\[
I_{pi}=4\sum_{jab}\tilde T_{ijab}(pa|jb),\qquad
I_{pa}=4\sum_{ijb}\tilde T_{ijab}(pi|jb).
\]

The orthonormality term contributes \(-\sum W_{pq}(X_{pq}+X_{qp})=-2\sum W_{pq}X_{pq}\). Stationarity thus requires \(W=A/2\), and since \(W\) is symmetric, \(A\) must be symmetric too.

In the occupied block this holds by itself. Insert \((ka|jb)=d_{kjab}T_{kjab}\) into \(I_{ki}\). The part with \(\varepsilon_k\) cancels \(2\varepsilon_kP_{ki}\), leaving

\[
2\varepsilon_kP_{ki}+I_{ki}=4\sum_{jab}\tilde T_{ijab}T_{kjab}(\varepsilon_j-\varepsilon_a-\varepsilon_b),
\]

which is symmetric in \(i,k\). In the virtual block the same step gives

\[
2\varepsilon_cP_{ca}+I_{ca}=4\sum_{ijb}\tilde T_{ijab}T_{ijcb}(\varepsilon_i+\varepsilon_j-\varepsilon_b).
\]

No division by \(\varepsilon_i-\varepsilon_j\) or \(\varepsilon_a-\varepsilon_b\) has occurred.

The mixed block gives a condition. From

\[
A_{ai}=2\varepsilon_aP_{ai}+4G[P]_{ai}+I_{ai},\qquad
A_{ia}=2\varepsilon_iP_{ai}+I_{ia},
\]

equality and division by two yield the Z-vector equation

\[
\begin{aligned}
(\varepsilon_a-\varepsilon_i)P_{ai}&+2G[P_{vo}+P_{ov}]_{ai}\\
&=-\tfrac12(I_{ai}-I_{ia})-2G[P_{oo}+P_{vv}]_{ai}.
\end{aligned}
\]

Here \(P_{vo}\), \(P_{oo}\) and so on are the blocks of \(P\) as matrices. For two orbitals, \(I_{21}-I_{12}=Y\), and the earlier result returns. No perturbation appears in the equation, so one solution serves all nuclear coordinates.

The left side is one quarter of the second derivative of \(E_{\rm KS}\) with respect to occupied-virtual rotations, because the first derivative is \(4F_{ai}\). At an instability towards another real closed-shell solution this operator becomes singular, and \(P_{ai}\) can diverge as that point is approached. An instability towards spin-unrestricted orbitals, the usual one when a bond is stretched, belongs to a different operator and can leave this one regular. Separately, \(E_2\) itself fails when an energy denominator approaches zero. Solving the Z-vector equation cures neither problem.

## 4. Which kernel?

The term \(f_{xc}\) arose from differentiating the constraint \(F_{ai}=0\). It is therefore the kernel of the functional that determined the orbitals, including its scaled correlation. For a semilocal energy density \(e(\rho,\sigma)\), with \(\sigma=|\nabla\rho|^2\), the potential acts on a density change through the fields

\[
w_0=e_\rho,\qquad \mathbf w=2e_\sigma\nabla\rho .
\]

Subscripts on \(e\) are partial derivatives. Let \(\rho_P=\sum P_{\mu\nu}\phi_\mu\phi_\nu\). Changing \(\rho\) by \(\rho_P\) changes \(\sigma\) by \(s=2\nabla\rho\cdot\nabla\rho_P\) to first order. The product rule gives

\[
k_0=e_{\rho\rho}\rho_P+e_{\rho\sigma}s,
\]
\[
\mathbf k=2(e_{\rho\sigma}\rho_P+e_{\sigma\sigma}s)\nabla\rho+2e_\sigma\nabla\rho_P,
\]
\[
f_{xc}[P]_{\mu\nu}=\int\left[k_0\phi_\mu\phi_\nu+\mathbf k\cdot\nabla(\phi_\mu\phi_\nu)\right]d\mathbf r .
\]

The last term of \(\mathbf k\) is present because \(\sigma\) is quadratic in the density gradient. In spin-resolved language each spin density changes by \(\rho_P/2\), so this closed-shell kernel is \((f_{\alpha\alpha}+f_{\alpha\beta})/2\).

A second case makes the rule clearer. Suppose the orbitals come from \(F\), but the first part of the energy is evaluated with another functional, whose operator is \(F'\). Then \(4F'_{ai}\) no longer vanishes in \(A_{ai}\), and the right side of the Z-vector equation gains \(-2F'_{ai}\). The kernel in \(G\) remains that of \(F\).

## 5. Moving the nuclei

Let a superscript \(R\) denote differentiation of the basis functions and operators at fixed matrices \(D,P,W\) and amplitudes. Writing the two-electron parts of \(E_{\rm KS}\) and \({\rm Tr}\,PF\) over \((\mu\nu|\lambda\sigma)\) gives

\[
\begin{aligned}
\Gamma_{\mu\nu\lambda\sigma}={}&(\tfrac12D+P)_{\mu\nu}D_{\lambda\sigma}
-\tfrac{a_x}{2}(\tfrac12D+P)_{\mu\lambda}D_{\nu\sigma}\\
&+2\tilde T_{\mu\nu\lambda\sigma},
\end{aligned}
\]

where \(\tilde T_{\mu\nu\lambda\sigma}=\sum\tilde T_{ijab}C_{\mu i}C_{\nu a}C_{\lambda j}C_{\sigma b}\). The halves belong to the SCF energy, which counts each pair once; \({\rm Tr}\,PF\) has no such half.

The semilocal part of \(L\) is \(E_{xc}[\rho]+\int(w_0\rho_P+\mathbf w\cdot\nabla\rho_P)d\mathbf r\). Its derivative has three sources: \(\rho\) in the energy, \(\rho\) in the potential, and \(\rho_P\) itself:

\[
\begin{aligned}
X^R=\int\big[&(w_0+k_0)\rho^R+(\mathbf w+\mathbf k)\cdot\nabla\rho^R\\
&+w_0\rho_P^R+\mathbf w\cdot\nabla\rho_P^R\big]d\mathbf r .
\end{aligned}
\]

For coordinate \(x\) of atom \(B\), basis functions move with their atom, so \(\rho^R=-2\sum_{\mu\in B,\nu}D_{\mu\nu}(\partial_x\phi_\mu)\phi_\nu\); \(\rho_P^R\) has \(P\) in place of \(D\). The gradient is

\[
\begin{aligned}
\frac{dE}{dR}={}&E_{nuc}^R+{\rm Tr}[(D+P)h^R]+\sum\Gamma_{\mu\nu\lambda\sigma}(\mu\nu|\lambda\sigma)^R\\
&+X^R-{\rm Tr}[WS^R].
\end{aligned}
\]

In the orbital basis,

\[
W_{ij}=2\varepsilon_i\delta_{ij}+\varepsilon_iP_{ij}+2G[P]_{ij}+\tfrac12I_{ij},
\]
\[
W_{ab}=\varepsilon_aP_{ab}+\tfrac12I_{ab},\qquad
W_{ai}=W_{ia}=\varepsilon_iP_{ai}+\tfrac12I_{ia};
\]

\(W\) is transformed to basis functions as \(CWC^T\) before the trace with \(S^R\). The kernel therefore has three places: the Z-vector equation, \(W_{ij}\), and \(X^R\). Adding it to the linear solver alone is insufficient.

Three special cases check parts of the formula. With \(\tilde T=P=0\), the hybrid gradient remains, with \(W_{ij}=2\varepsilon_i\delta_{ij}\). With \(a_x=1\), no density functional and \(c_{os}=c_{ss}=1\), all \(f_{xc}\) terms vanish and the MP2 gradient remains. For a uniform field \(\mathcal E\) that adds \(\mathcal E z\) to \(h\), the basis stays fixed and \(dE/d\mathcal E={\rm Tr}[(D+P)z]\). Thus \(D+P\) is the density matrix that gives the electronic dipole as an energy derivative.

## 6. Water with B2PLYP

The example is water in the cc-pVDZ basis, with bonds of 1.80 bohr and an angle of 105°. The molecule lies in the \(yz\) plane, with oxygen at the origin and \(z\) along the bisector towards the hydrogens. B2PLYP has \(a_x=0.53\), 0.47 B88 exchange, 0.73 LYP correlation and \(c_{os}=c_{ss}=0.27\). The second-order energy is

\[
0.27(-0.180462-0.060787)=-0.065137\ \text{hartree},
\]

which added to the SCF energy of \(-76.288400\) gives \(-76.353537\) hartree. These digits serve the comparison of derivatives; the small basis and the functional do not give such accuracy for real water.

Kohn-Sham orbitals do not make the occupied-virtual elements \(f_{ai}\) of the Hartree-Fock operator vanish. A singles term \(2\sum f_{ai}^2/(\varepsilon_i-\varepsilon_a)\) would be \(-0.0012\) hartree here before any scaling. B2PLYP omits it by definition, so its derivative is absent too.

The traces of \(P_{oo}\) and \(P_{vv}\) are \(-0.0390\) and \(+0.0390\). They cancel because both contain \(2\sum\tilde TT\), with opposite signs: \(P\) redistributes charge without changing the electron number.

The gradient components, in hartree/bohr, are:

| Component | SCF | Second order | Total |
|---|---:|---:|---:|
| O, \(z\) | 0.00859 | 0.01118 | 0.01977 |
| H1, \(y\) | −0.00252 | −0.00536 | −0.00788 |
| H1, \(z\) | −0.00429 | −0.00559 | −0.00988 |

Central differences of reconverged energies agree with the totals within \(1.4\times10^{-7}\) hartree/bohr. The test was repeated with \(c_{os}=0.40\), \(c_{ss}=0.10\), with the same largest error; this checks the two spin parts in a different proportion. In the MP2 limit, a directional derivative of 0.0041031 hartree/bohr agrees with differences of separately computed MP2 energies to the printed digits.

The derivative for stretching one bond is the H1 gradient projected on the bond direction \((\sin52.5^\circ,\cos52.5^\circ)=(0.7934,0.6088)\):

\[
\begin{aligned}
&(-0.00788)(0.7934)+(-0.00988)(0.6088)\\
&\quad=-0.0123\ \text{hartree/bohr}=-0.631\ \text{eV/Å}.
\end{aligned}
\]

The negative sign means that the energy falls as the bond lengthens. The SCF part contributes \(-0.0046\) and the second-order part \(-0.0077\) hartree/bohr, or 62% of the total. The SCF part alone is not a complete functional, since its correlation was reduced to make room for \(E_2\).

Now return to the decision about the response operator. Each omission below is made separately, and its largest error over all Cartesian components is given relative to the full analytic gradient:

* no kernel in the Z-vector equation, on either side: \(1.6\times10^{-4}\) hartree/bohr;
* no kernel fields \(k_0,\mathbf k\) in \(X^R\): \(4.5\times10^{-4}\) hartree/bohr;
* no orbital relaxation, \(P_{ai}=0\): \(8.7\times10^{-3}\) hartree/bohr.

In the first and third cases \(A\) is no longer symmetric, and its symmetric part was used for \(W\); this choice is part of the definition of those errors. The largest second-order component is 0.0112 hartree/bohr, so the three errors are about 1.4%, 4% and 77% of it. The MP2 response operator therefore cannot be reused unchanged: its exchange term must be scaled by \(a_x\), and the kernel of the SCF functional must be added. The first test already has the scaled exchange and lacks only the kernel. Its error looks small here, yet it exceeds the finite-difference discrepancy about a thousandfold. An optimization converged to \(10^{-4}\) hartree/bohr would be affected.

The dipole tests the Z-vector without \(W\) or \(X^R\), which do not enter it. The blocks \(P_{oo}\) and \(P_{vv}\) also contribute, but they do not depend on the response operator. The SCF density gives 0.77326 a.u., and the relaxed density 0.75745 a.u., in agreement with the field derivative. Without the kernel in the Z-vector equation the result is 0.75831 a.u. The correction is then \(-0.0150\) instead of \(-0.0158\) a.u., about 5% too small in magnitude.

## 7. A remaining choice: the grid

The integral in \(X^R\) is evaluated by quadrature. If points and weights stay fixed in space, the formula differentiates the discretized energy consistently, and the main comparison used such a grid. The price is translational invariance: the \(z\) gradients sum to \(1.6\times10^{-5}\) hartree/bohr instead of zero.

A grid attached to the nuclei restores invariance under translation, but its points and weights then add derivatives that the formula above omits. For H1 \(y\), the moving-grid difference quotient departs from the fixed-grid gradient by \(2.4\times10^{-8}\) hartree/bohr. This is below the largest fixed-grid finite-difference discrepancy, \(1.4\times10^{-7}\) hartree/bohr, so it does not resolve a grid effect for that component. The nonzero sum along \(z\) shows that this agreement cannot be extended to every component. For this grid, the quadrature defect in the sum is about a tenth of the error from dropping the kernel in the Z-vector equation. The remaining comparisons are in the numerical output.

## Calculated quantities

```
O-H distance: 1.80 bohr; H-O-H angle: 105.0 degrees
Basis functions: 24; occupied orbitals: 5; grid points: 27857
Exchange fraction ax: 0.53; c_os: 0.27; c_ss: 0.27
SCF energy: -76.28839967 hartree
SCF energy difference from PySCF: 2.8e-11 hartree
Unscaled opposite-spin energy: -0.18046172 hartree
Unscaled same-spin energy: -0.06078653 hartree
Scaled second-order energy: -0.06513703 hartree
Double-hybrid energy: -76.35353670 hartree
Omitted singles energy, unscaled: -1.199e-03 hartree
Z-vector iterations: 9
Trace of P, occupied block: -0.038991 electrons
Trace of P, virtual block: 0.038991 electrons
Largest |P_ai|: 0.006270 (dimensionless)
Multiplier asymmetry: 1.2e-10 hartree
Largest kernel matrix element: 4.101e-04 hartree
Kernel finite-difference error: 1.3e-10 hartree
Nuclear displacement: 1e-03 bohr; field step: 5e-04 a.u.
Gradient, hartree/bohr: SCF part, second-order part, total, finite difference
  O z: 0.0085922  0.0111805  0.0197727  0.0197727
  H1 y: -0.0025222  -0.0053611  -0.0078833  -0.0078834
  H1 z: -0.0042879  -0.0055903  -0.0098782  -0.0098782
Largest gradient error: 1.4e-07 hartree/bohr
Test scalings c_os, c_ss: 0.40, 0.10
Gradient error with test scalings: 1.4e-07 hartree/bohr
H1 y, moving-grid finite difference: -0.0078833 hartree/bohr
H1 y, moving minus fixed grid: 2.4e-08 hartree/bohr
Sum of z gradients over atoms: 1.6e-05 hartree/bohr
Error, no kernel in Z-vector equation: 1.60e-04 hartree/bohr
Error, no kernel in explicit derivative: 4.53e-04 hartree/bohr
Error, no orbital relaxation: 8.66e-03 hartree/bohr
Dipole z, SCF density: 0.773262 a.u.
Dipole z, relaxed density: 0.757452 a.u.
Dipole z, field finite difference: 0.757451 a.u.
Dipole z, no kernel in Z-vector equation: 0.758305 a.u.
MP2 limit, directional gradient: 0.0041031 hartree/bohr
MP2 limit, PySCF finite difference: 0.0041031 hartree/bohr
One-bond stretch derivative, SCF part: -0.004611 hartree/bohr
One-bond stretch derivative, second-order: -0.007656 hartree/bohr
One-bond stretch derivative, total: -0.012268 hartree/bohr
One-bond stretch derivative, total: -0.6308 eV/angstrom
```
